**Optimal-fluctuation band tail: numerical tests**

For Gaussian white noise of strength $w$ in $d<4$ dimensions, the density of states at binding energy $B$ obeys $-\ln\rho\simeq(A_d/w)(\hbar^2/2m)^{d/2}B^{2-d/2}$, with $A_d=\tfrac12\int f^4$ and $f$ the nodeless decaying solution of $\nabla^2f-f+f^3=0$. The program finds $f$ by shooting and asserts that $A_d$ and the power of $B$ agree with a separate search for the deepest level at fixed $\int V^2$. The output gives $A_d=2.667$, 11.70 and 37.79 for $d=1,2,3$. It also asserts that the cost of Gaussian wells with a fixed level has a minimum at intermediate width for $d=3$, levels off on shrinking for $d=4$, and falls towards zero for $d=5$. In one dimension, level counts in random chains are compared with the Riccati passage integral, and the integral with its deep-tail form. The last section evaluates a three-dimensional example with illustrative parameters, where the white-noise formula gives $S=13.1$ at 50 meV. The printed tail energy $2B/S$ describes $e^{-S}$ alone, without the prefactor of the density of states. The well depth, half-depth radius and self-energy remainder are also white-noise values. The section also estimates the effects of a finite correlation length, the edge shift, mass anisotropy, temperature and field. The finite-length factors come from a Gaussian trial state and understate the increase in $S$: they give 3%, 8% and 15% at 20, 50 and 100 meV, where minimizing over all radial states gives 5%, 12% and 22%.

## Check in Python

```python
"""Deep band tail of a particle in Gaussian white-noise disorder.

Result under test, for dimension d < 4:
    -ln(density of states at energy -B) ~ S(B)
    S(B) = (A_d / w) * t**(d/2) * B**(2 - d/2),   A_d = (1/2) * integral of f^4
t = hbar^2/(2m), B = binding energy, w = disorder strength, <V V'> = w*delta,
f = nodeless decaying solution of  laplacian(f) - f + f^3 = 0.
Model tests use t = 1; the worked example uses eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import gamma, logsumexp


def sphere_area(d):
    return 2 * np.pi ** (d / 2) / gamma(d / 2)


def radial_operator(d, h, n):
    """Finite-volume form of -laplacian for s-waves in d dimensions."""
    faces = np.arange(n + 1) * h
    shell = (faces[1:] ** d - faces[:-1] ** d) / d
    area = faces ** (d - 1.0)
    area[0] = 0.0
    diag = (area[1:] + area[:-1]) / (h * shell)
    off = -area[1:-1] / (h * np.sqrt(shell[1:] * shell[:-1]))
    return (np.arange(n) + 0.5) * h, shell * sphere_area(d), diag, off


def deepest_level(d, norm2, h=0.01, n=1200, t=1.0):
    """Deepest level reachable with integral of V^2 = norm2.

    Each step replaces V by the potential of the same norm that is
    proportional to minus the present density; the level can only sink.
    """
    r, volume, diag, off = radial_operator(d, h, n)
    V = -np.exp(-r ** 2 / (2 * (50 * h) ** 2))
    V *= np.sqrt(norm2 / np.sum(volume * V ** 2))
    previous = np.inf
    for _ in range(800):
        e, vec = eigh_tridiagonal(t * diag + V, t * off, select='i',
                                  select_range=(0, 0))
        energy = e[0]
        assert energy <= previous + 1e-8
        if abs(previous - energy) < 1e-10:
            return -energy, r, V
        previous = energy
        density = vec[:, 0] ** 2 / volume
        V = -density * np.sqrt(norm2 / np.sum(volume * density ** 2))
    raise RuntimeError("well iteration did not converge")


def soliton(d):
    """f(0) and integrals of f^2, f^4, |grad f|^2, by shooting."""
    def rhs(r, y):
        f, g = y[0], y[1]
        s = r ** (d - 1)
        return [g, f - f ** 3 - (d - 1) * g / r,
                s * f * f, s * f ** 4, s * g * g]

    def crosses_zero(r, y):
        return y[0]

    def turns_up(r, y):
        return y[1]

    crosses_zero.terminal, crosses_zero.direction = True, -1
    turns_up.terminal, turns_up.direction = True, 1
    low, high, r0 = 1.2, 6.0, 1e-3
    best = None
    for _ in range(46):
        f0 = 0.5 * (low + high)
        curve = (f0 - f0 ** 3) / d
        start = [f0 + curve * r0 ** 2 / 2, curve * r0,
                 f0 ** 2 * r0 ** d / d, f0 ** 4 * r0 ** d / d, 0.0]
        sol = solve_ivp(rhs, (r0, 40.0), start, method='DOP853',
                        rtol=1e-9, atol=1e-12,
                        events=(crosses_zero, turns_up))
        if len(sol.t_events[0]):
            high = f0
        else:
            low = f0
        best = sol.y[2:, -1] * sphere_area(d)
    return f0, best[0], best[1], best[2]


# ---- optimal well in one, two and three dimensions ----
print("Model units: hbar^2/2m = 1")
quartic, peak = {}, {}
for d in (1, 2, 3):
    f0, n2, n4, grad2 = soliton(d)
    quartic[d], peak[d] = n4, f0
    assert abs(n2 / n4 - (1 - d / 4)) < 1e-4
    assert abs(grad2 / n4 - d / 4) < 1e-4
    norm_a, norm_b = n4, 1.5 * n4
    level_a = deepest_level(d, norm_a)[0]
    level_b = deepest_level(d, norm_b)[0]
    power = np.log(norm_b / norm_a) / np.log(level_b / level_a)
    coefficient = norm_a / level_a ** (2 - d / 2) / 2
    assert abs(power - (2 - d / 2)) < 4e-3
    assert abs(coefficient / (n4 / 2) - 1) < 4e-3
    print(f"d={d}: f(0)={f0:.4f}, int f^2={n2:.3f}, int f^4={n4:.3f}")
    print(f"  A_d={n4/2:.4f}; from diagonalization {coefficient:.4f}")
    print(f"  power of B from diagonalization {power:.4f}")
    print(f"  kinetic energy / B = {grad2/n2:.4f}")
assert abs(quartic[1] - 16 / 3) < 1e-4


# ---- Gaussian wells holding a level at -1: what happens on shrinking ----
def gaussian_well_cost(d, width):
    """Integral of V^2 for V = -v exp(-r^2/2 width^2) with ground level -1."""
    h = min(width / 25, 0.02)
    r, volume, diag, off = radial_operator(d, h, int(8 / h))
    shape = np.exp(-r ** 2 / (2 * width ** 2))

    def mismatch(v):
        return eigh_tridiagonal(diag - v * shape, off, eigvals_only=True,
                                select='i', select_range=(0, 0))[0] + 1

    v = brentq(mismatch, 1.0, 30 / width ** 2 + 5, rtol=1e-8)
    return v ** 2 * np.sum(volume * shape ** 2)


widths = (0.05, 0.1, 0.4, 1.6)
print("int V^2 of Gaussian wells with level -1, widths", widths)
cost = {}
for d in (3, 4, 5):
    cost[d] = [gaussian_well_cost(d, a) for a in widths]
    print(f"  d={d}: " + ", ".join(f"{c:.1f}" for c in cost[d]))
assert min(cost[3]) > quartic[3]
assert cost[3][0] > cost[3][1] > cost[3][2] < cost[3][3]
assert cost[4][0] < cost[4][1] < cost[4][2] < cost[4][3]
assert 0.85 < cost[4][0] / cost[4][1] < 1.0
assert 0.4 < cost[5][0] / cost[5][1] < 0.6


# ---- one dimension: exact level count and random chains, w = 1 ----
def log_count_1d(B):
    """ln of levels per length below -B, from the Riccati passage time."""
    q = np.linspace(0, np.sqrt(2 * np.sqrt(B) + 12), 200001)
    s = q ** 2
    log_integral = logsumexp(-2 * (s ** 3 / 12 - B * s)) + np.log(2 * q[1])
    return -(0.5 * np.log(2 * np.pi) + log_integral)


rng = np.random.default_rng(7)
step, sites, chains = 0.05, 20000, 2000
bindings = np.array([[1.0], [2.0]])
base = 2 + step ** 2 * bindings
noise_scale = step ** 2 * np.sqrt(1 / step)
pivot = np.full((2, chains), np.inf)
negative = np.zeros((2, chains), dtype=int)
for _ in range(sites):
    pivot = base + noise_scale * rng.standard_normal(chains) - 1 / pivot
    negative += pivot < 0
sampled = negative.sum(axis=1) / (step * sites * chains)
print("d=1, w=1: levels per length below -B")
for B, value, tol in zip((1.0, 2.0), sampled, (0.04, 0.25)):
    exact = np.exp(log_count_1d(B))
    print(f"  B={B:.0f}: random chains {value:.3e}, integral {exact:.3e}")
    assert abs(value / exact - 1) < tol
action_1d = quartic[1] / 2 * 40 ** 1.5
prefactor = np.exp(log_count_1d(40.0) + action_1d)
tail_power = np.log(log_count_1d(40.0) / log_count_1d(20.0)) / np.log(2)
print(f"  B=40: -ln N = {-log_count_1d(40.0):.3f}, S = {action_1d:.3f}")
print(f"  N exp(S) = {prefactor:.4f}, sqrt(B)/pi = {np.sqrt(40)/np.pi:.4f}")
print(f"  power of B in -ln N, B=20 to 40: {tail_power:.4f}")
assert abs(prefactor / (np.sqrt(40) / np.pi) - 1) < 0.02
assert abs(tail_power - 1.5) < 0.01

# ---- worked example: illustrative parameters, d = 3 ----
t = const.hbar ** 2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
sigma, ell = 0.30, 0.15                                  # eV, nm
gap, field, temperature = 2.0, 0.1, 300.0                # eV, MV/cm, K
w = sigma ** 2 * (2 * np.pi) ** 1.5 * ell ** 3           # eV^2 nm^3
kT = const.k * temperature / const.e


def action(B):
    return quartic[3] / 2 * t ** 1.5 * np.sqrt(B) / w


def trial_action(B, mass_ratios=(1, 1, 1), length=0.0):
    """Cost with a Gaussian state, disorder correlation length included."""
    inverse_mass = 1 / np.array(mass_ratios, dtype=float)

    def log_cost(log_a):
        a2 = np.exp(2 * log_a)
        kinetic = t * np.sum(inverse_mass / (4 * a2))
        overlap = np.prod(2 * np.pi * (length ** 2 + 2 * a2)) ** -0.5
        return 2 * np.log(B + kinetic) - np.log(2 * w * overlap)

    start = np.full(3, np.log(0.5 * np.sqrt(t / B)))
    return np.exp(minimize(log_cost, start, method='BFGS').fun)


print("Example (illustrative parameters, d=3, m = m_e)")
print(f"hbar^2/2m = {t:.5f} eV nm^2")
print(f"sigma = {sigma:.2f} eV, ell = {ell:.2f} nm, w = {w:.3e} eV^2 nm^3")
for B in (0.02, 0.05, 0.10):
    S = action(B)
    factor = trial_action(B, length=ell) / trial_action(B)
    assert factor > 1
    print(f"B={B*1e3:.0f} meV: S={S:.2f}, tail energy {2e3*B/S:.2f} meV,"
          f" finite-ell factor {factor:.3f}")
drop = np.exp(action(0.05) - action(0.10))
print(f"exp(-S) ratio, 100 meV to 50 meV: {drop:.2e}")

B = 0.05
kappa = np.sqrt(B / t)
level, r, V = deepest_level(3, 2 * w * action(B), h=0.01, n=1200, t=t)
assert abs(level / B - 1) < 0.01
depth = peak[3] ** 2 * B
assert abs(-V[0] / depth - 1) < 0.02
half_radius = np.interp(0.5 * V[0], V, r)
print(f"At B = {B*1e3:.0f} meV:")
print(f"  level from diagonalization in eV, nm: {level*1e3:.2f} meV")
print(f"  1/kappa = {1/kappa:.3f} nm, half-depth radius {half_radius:.3f} nm")
print(f"  well depth {depth:.3f} eV = {depth/sigma:.2f} sigma")
print(f"  depth / rough gap of {gap:.0f} eV = {depth/gap:.2f}")

gaussian_ratio = trial_action(B) / action(B)
assert 1 < gaussian_ratio < 1.25
print(f"  Gaussian trial state: S too large by factor {gaussian_ratio:.3f}")
anisotropy = trial_action(B, (1, 1, 0.5)) / trial_action(B)
assert abs(anisotropy - np.sqrt(2)) < 1e-3
print(f"  one mass halved: S times {anisotropy:.3f}")

shift = sigma ** 2 * ell ** 2 / t
shift_k = quad(lambda k: w * np.exp(-(k * ell) ** 2 / 2) / (2 * np.pi ** 2 * t),
               0, np.inf)[0]
assert abs(shift / shift_k - 1) < 1e-6
print(f"  second-order edge shift {shift*1e3:.1f} meV")
print(f"  S if B is raised by that shift: {action(B+shift):.2f}")
remainder = w * kappa / (4 * np.pi * t)
remainder_k = quad(lambda k: w * B / (2 * np.pi ** 2 * t * (t * k * k + B)),
                   0, np.inf)[0]
assert abs(remainder / remainder_k - 1) < 1e-6
print(f"  finite self-energy remainder / B = {remainder/B:.3f}")
print(f"  kT at {temperature:.0f} K = {kT*1e3:.2f} meV")
field_drop = field * 0.1 / kappa      # 1 MV/cm = 0.1 V/nm
print(f"  drop over 1/kappa at {field:.1f} MV/cm: {field_drop*1e3:.2f} meV")
print("PASS")
```

It prints:

```
Model units: hbar^2/2m = 1
d=1: f(0)=1.4142, int f^2=4.000, int f^4=5.333
  A_d=2.6667; from diagonalization 2.6667
  power of B from diagonalization 1.5000
  kinetic energy / B = 0.3333
d=2: f(0)=2.2062, int f^2=11.701, int f^4=23.402
  A_d=11.7009; from diagonalization 11.7006
  power of B from diagonalization 1.0000
  kinetic energy / B = 1.0000
d=3: f(0)=4.3374, int f^2=18.897, int f^4=75.589
  A_d=37.7945; from diagonalization 37.7901
  power of B from diagonalization 0.4998
  kinetic energy / B = 3.0000
int V^2 of Gaussian wells with level -1, widths (0.05, 0.1, 0.4, 1.6)
  d=3: 234.3, 136.2, 76.8, 184.8
  d=4: 113.6, 118.3, 175.5, 942.0
  d=5: 32.2, 65.3, 322.4, 4576.5
d=1, w=1: levels per length below -B
  B=1: random chains 1.905e-02, integral 1.902e-02
  B=2: random chains 2.255e-04, integral 2.283e-04
  B=40: -ln N = 673.920, S = 674.619
  N exp(S) = 2.0123, sqrt(B)/pi = 2.0132
  power of B in -ln N, B=20 to 40: 1.5006
Example (illustrative parameters, d=3, m = m_e)
hbar^2/2m = 0.03810 eV nm^2
sigma = 0.30 eV, ell = 0.15 nm, w = 4.784e-03 eV^2 nm^3
B=20 meV: S=8.31, tail energy 4.81 meV, finite-ell factor 1.034
B=50 meV: S=13.14, tail energy 7.61 meV, finite-ell factor 1.082
B=100 meV: S=18.58, tail energy 10.76 meV, finite-ell factor 1.154
exp(-S) ratio, 100 meV to 50 meV: 4.33e-03
At B = 50 meV:
  level from diagonalization in eV, nm: 50.02 meV
  1/kappa = 0.873 nm, half-depth radius 0.322 nm
  well depth 0.941 eV = 3.14 sigma
  depth / rough gap of 2 eV = 0.47
  Gaussian trial state: S too large by factor 1.179
  one mass halved: S times 1.414
  second-order edge shift 53.1 meV
  S if B is raised by that shift: 18.87
  finite self-energy remainder / B = 0.229
  kT at 300 K = 25.85 meV
  drop over 1/kappa at 0.1 MV/cm: 8.73 meV
PASS
```
